Double excitations from adding an electron pair to an (N−2)-electron reference

A calculation of excited states begins with the choice of a reference. If the state of interest is reached by promoting two electrons at once, the usual choice, the N-electron ground state probed by a number-conserving field with a frequency-independent kernel, cannot produce it, because the response matrix has one row for each occupied-virtual pair and so only as many roots as there are single excitations. The alternative is to remove two electrons, solve the (N−2)-electron problem, and compute the energies at which a pair of electrons can be put back. Whether this is the right decision for a given molecule depends on which N-electron states the pair-addition equations contain, which they omit, and how large their error is. The answer is that they contain the ground state, the single excitations of the two added electrons and the double excitations of those same two electrons, and nothing that opens the (N−2)-electron core; with a Hartree-Fock reference and in the Tamm-Dancoff form their total energies are upper bounds, and for N = 2 they are exact within the orbital basis.

Hartree atomic units are used, and energies are electronic unless the nuclear repulsion is added explicitly. The spin orbitals are real and orthonormal, and the Hamiltonian is

H = Σ_pq h_pq a†p a_q + ¼ Σ_pqrs <pq||rs> a†p a†q a_s a_r,    (1)

with <pq||rs> = <pq|rs> − <pq|sr> and <pq|rs> = ∫∫ φ_p(x) φ_q(x′) φ_r(x) φ_s(x′)/|r−r′| dx dx′. The antisymmetrized integral changes sign when p and q, or r and s, are swapped, and <pq||rs> = <rs||pq>. The probe is a pairing field,

δH(t) = P† e^(−izt) + P e^(+iz*t),    P† = Σ_{r<s} D_rs a†r a†s,    z = ω + iη,  η > 0,    (2)

with D antisymmetric. The factor e^(ηt) contained in e^(−izt) switches the field on from t = −∞. The observables are the density matrix ρ_pq = <a†q a_p> and the pair density κ_pq = <a_q a_p>, which is antisymmetric. The pairing field serves here as a formal device, and the response to it is well defined in Fock space. A chemical potential is not needed: replacing H by H − μN̂ shifts every pole of the pair response, for addition and for removal alike, by −2μ and changes nothing else.

Let Ψ0 be the exact (N−2)-electron ground state with energy E0, and write the perturbed state as e^(−iE0 t)(Ψ0 + δΨ). To first order i ∂δΨ/∂t = (H − E0) δΨ + δH Ψ0, and each exponential in (2) drives its own term:

δΨ = (z − H + E0)^(−1) P† Ψ0 e^(−izt) + (−z* − H + E0)^(−1) P Ψ0 e^(+iz*t).

The first term has N electrons and the second N−4. In κ_pq = <Ψ0|a_q a_p|δΨ> + <δΨ|a_q a_p|Ψ0> the first matrix element needs the N-electron term and the second needs the (N−4)-electron term, whose adjoint is <Ψ0|P† (−z − H + E0)^(−1) e^(−izt). Both therefore vary as e^(−izt). Inserting eigenstates n of N electrons and m of N−4 electrons, and using −z − E_m + E0 = −[z − (E0 − E_m)], one obtains κ_pq = Σ_{r<s} K_pq,rs(z) D_rs e^(−izt) with

K_pq,rs(z) = Σ_n <Ψ0|a_q a_p|n><n|a†r a†s|Ψ0>/(z − ω_n) − Σ_m <Ψ0|a†r a†s|m><m|a_q a_p|Ψ0>/(z − ω′_m),    (3)

ω_n = E_n(N) − E0(N−2),    ω′_m = E0(N−2) − E_m(N−4).

The addition poles carry positive residues on the diagonal and the removal poles negative ones. The excitation energies of the N-electron system are differences of addition poles, Ω_n = ω_n − ω_0, and E0(N−2) cancels from them.

An approximation to K comes from the equation of motion of κ. From the anticommutation rules, [a_p, a†r a_s] = δ_pr a_s and [a_p, a†t a†r] = δ_pt a†r − δ_pr a†t, while a_p commutes with a product of two annihilators. In the interaction the two δ terms are equal after relabelling, by the antisymmetry of the integral, and turn ¼ into ½. In the field, written as ½ Σ_rs D_rs a†r a†s over all r and s, they turn ½ into 1. With D(t) = D e^(−izt),

i ȧ_p = [a_p, H + δH] = Σ_u h_pu a_u + Σ_r D_pr(t) a†r + ½ Σ_rus <pr||us> a†r a_s a_u.    (4)

Then i κ̇_pq = <a_q (iȧ_p)> + <(iȧ_q) a_p>, which contains expectation values of four operators. The one approximation is made here: the state is taken to remain a quasiparticle vacuum, a state e^(−iG)Φ with Φ a determinant and G a Hermitian quadratic form in a and a†. For such a state Wick's theorem holds, <ABCD> = <AB><CD> − <AC><BD> + <AD><BC>. With <a_q a†r> = δ_qr − ρ_qr,

<a_q a†r a_s a_u> = (δ_qr − ρ_qr) κ_us − κ_sq ρ_ur + κ_uq ρ_sr,

<a†r a_s a_u a_p> = ρ_sr κ_pu − ρ_ur κ_ps + ρ_pr κ_us.

In each line the two terms of the form ρκ with one index of ρ equal to s or u become equal when multiplied by the antisymmetric integral and summed, because exchanging the dummy labels u and s changes the sign of the integral; together they cancel the ½. This identifies the Fock matrix and the pairing matrix,

F_pu = h_pu + Σ_rs <pr||us> ρ_sr,    Δ_pr = D_pr(t) + ½ Σ_us <pr||us> κ_us,    (5)

and the two contributions are

<a_q (iȧ_p)> = Σ_u F_pu κ_uq + Σ_r Δ_pr (δ_qr − ρ_qr),

<(iȧ_q) a_p> = Σ_u F_qu κ_pu + Σ_r Δ_qr ρ_pr.

Since Δ_qr = −Δ_rq, the last sum is −(ρΔ)_pq, and in matrix form

i κ̇ = Fκ + κF^T + Δ − Δρ^T − ρΔ.    (6)

The same steps give the equation for ρ. Wick's theorem applied to <a†q a†r a_s a_u> yields <a†q a†r> κ_us − ρ_sq ρ_ur + ρ_uq ρ_sr, and <a†q a†r> = κ*_qr = −κ*_rq, so that Γ_pq ≡ <a†q (iȧ_p)> = (Fρ − Δκ*)_pq. Because i ȧ†q = −(iȧ_q)†, the other half of the derivative is −Γ*_qp, so iρ̇ = Γ − Γ†. The adjoint of Δκ* is κ^T Δ† = (−κ)(−Δ*) = κΔ*, and

i ρ̇ = Fρ − ρF − Δκ* + κΔ*.    (7)

Equations (5) to (7) are the time-dependent Hartree-Fock-Bogoliubov (TDHFB) equations. They are the upper blocks of iṘ = [ℋ, R] with R = [[ρ, κ], [−κ*, 1−ρ*]] and ℋ = [[F, Δ], [−Δ*, −F*]].

Time-dependent density functional theory with pairing fields has the same structure. One assumes a non-interacting system that reproduces the density and the pair density of the interacting one; F becomes the Kohn-Sham matrix, and Δ becomes D plus a functional of κ whose derivative δΔ/δκ is the pairing kernel. The exact kernel depends in general on frequency. Taking it adiabatic and equal to the bare interaction <pq||rs> gives the second equation of (5), and the response equations below, including their spin-adapted form, hold with Kohn-Sham orbital energies in place of Hartree-Fock ones. The identities that express their matrices through expectation values of H need the Hartree-Fock reference. The existence of that non-interacting system is an assumption of the functional theory and is not needed for the Hartree-Fock version.

The unperturbed solution is now the closed-shell Hartree-Fock determinant Φ of N−2 electrons, with κ = 0, ρ_pq = n_p δ_pq, F_pq = ε_p δ_pq and n_p equal to 1 for occupied orbitals i, j, k, l and 0 for virtual orbitals a, b, c, d. Both κ and Δ are of first order in D, so the source terms in (7) are of second order. The first-order part of (7) is then homogeneous in δρ and starts from zero, which gives δρ = 0: F and ρ keep their unperturbed values in (6). With κ proportional to e^(−izt), and κ and Δ from here on denoting the amplitudes,

(z − ε_p − ε_q) κ_pq = (1 − n_p − n_q) Δ_pq,    Δ_pq = D_pq + Σ_{r<s} <pq||rs> κ_rs,    (8)

where ½ Σ_rs has become Σ_{r<s}. Keeping the ½ together with the restricted sum would halve the kernel. For a pair with one occupied and one virtual orbital the factor 1 − n_p − n_q vanishes, and since z has an imaginary part, κ_ai = 0. This is the Pauli principle: such a pair can be neither added to Φ nor removed from it. For two virtual orbitals the factor is +1. For two occupied orbitals it is −1, and that equation is multiplied by −1 so that D appears with the same sign:

(z − ε_a − ε_b) κ_ab − Σ_{c<d} <ab||cd> κ_cd − Σ_{k<l} <ab||kl> κ_kl = D_ab,

(−z + ε_i + ε_j) κ_ij − Σ_{c<d} <ij||cd> κ_cd − Σ_{k<l} <ij||kl> κ_kl = D_ij.

With the particle pairs listed first this is

(zS − M) κ = D,    S = [[1, 0], [0, −1]],    M = [[A, B], [B^T, C]],    (9)

A_ab,cd = (ε_a + ε_b) δ_ac δ_bd + <ab||cd>,    B_ab,kl = <ab||kl>,    C_ij,kl = −(ε_i + ε_j) δ_ik δ_jl + <ij||kl>.

The approximate response is K(z) = (zS − M)^(−1), and its poles solve M Z = ω S Z with Z = (X, Y), the particle-particle random phase approximation (pp-RPA). The roots are real if M − 2μS is positive definite for some real μ, because S Z = (ω − 2μ)^(−1)(M − 2μS) Z is then a symmetric-definite eigenproblem. If no such μ exists the roots may be complex, which signals that Φ is unstable to pairing. When M − 2μS is positive definite for some real μ, the symmetry of M gives (ω_n − ω_m) Z_m^T S Z_n = 0, so the vectors can be normalized to Z_m^T S Z_n = σ_n δ_mn with σ_n = ±1, and completeness reads Σ_n σ_n Z_n Z_n^T = S. Since (zS − M) Z_n = (z − ω_n) S Z_n and S² = 1,

K(z) = Σ_n σ_n Z_n Z_n^T/(z − ω_n).

Comparison with (3) assigns the roots with X^T X − Y^T Y = +1 to pair addition and those with −1 to pair removal.

The hole amplitudes can be eliminated exactly. The second row of M Z = ω S Z is B^T X + C Y = −ωY, so Y = −(ω + C)^(−1) B^T X, and the first row becomes

[A − B (ω + C)^(−1) B^T] X = ω X.    (10)

The particle-particle Tamm-Dancoff approximation (pp-TDA) drops the second term:

Σ_{c<d} [(ε_a + ε_b) δ_ac δ_bd + <ab||cd>] X_cd = ω X_ab,    X^T X = 1.    (11)

The eigenvalues of −C are the uncoupled removal poles, so ω + C is positive definite for an addition root that lies above them. The neglected term is then negative semidefinite, and to first order it shifts a root by −X^T B (ω + C)^(−1) B^T X. It is small when adding and removing a pair are far apart in energy, as for a dication with a deep core, and it grows when the (N−2)-electron system has a small gap. The interaction enters (11) with a plus sign, because two added electrons repel each other; carrying over the attractive direct term of the particle-hole equations is wrong here.

With a Hartree-Fock reference, A is the Hamiltonian matrix in the space of determinants a†c a†d Φ. To show it, write H a†c a†d = [H, a†c a†d] + a†c a†d H. For a<b and c<d the bra <Φ|a_b a_a a†c a†d equals δ_ac δ_bd <Φ|, so the second piece contributes E_HF δ_ac δ_bd, and <Φ|a_b a_a (H − E_HF) a†c a†d|Φ> = <Φ|a_b a_a [H, a†c a†d]|Φ>. The adjoint of (4) without the field is

T_c ≡ [H, a†c] = Σ_u h_uc a†u + ½ Σ_usr <us||cr> a†u a†s a_r,

and [H, a†c a†d] = T_c a†d + a†c T_d. The basic contraction is <Φ|a_b a_a a†u a†s|Φ> = δ_au δ_bs − δ_bu δ_as. In T_c a†d the one-body part gives h_ac δ_bd − h_bc δ_ad. In the cubic part, a_r a†d = δ_rd − a†d a_r. The δ term gives ½(<ab||cd> − <ba||cd>) = <ab||cd>. In the other term a_r acts on Φ, so r must be an occupied orbital k, and the hole must be refilled by s = k or u = k, since d is virtual. For s = k, −a†u a†k a†d a_k Φ = +a†u a†d a†k a_k Φ = a†u a†d Φ, with coefficient ½<uk||ck>; the case u = k is equal by antisymmetry. The sum is Σ_k(<ak||ck> δ_bd − <bk||ck> δ_ad), which completes h to F. In a†c T_d the operator a_r meets Φ directly, the same two cases complete h to F again, and the result is F_bd δ_ac − F_ad δ_bc. Altogether

<Φ|a_b a_a (H − E_HF) a†c a†d|Φ> = F_ac δ_bd + F_bd δ_ac − F_bc δ_ad − F_ad δ_bc + <ab||cd>.    (12)

For canonical orbitals the third and fourth terms need b = c and a = d, which contradicts a<b and c<d, so (12) equals A. The pp-TDA is therefore configuration interaction for two electrons outside a frozen core made of the orbitals of the (N−2)-electron system. A rotation among the virtual orbitals maps this space onto itself, so the roots do not depend on the choice of virtual orbitals. The n-th exact N-electron eigenvalue in the basis is the minimum, over n-dimensional subspaces, of the largest expectation value of H in the subspace. Restricting the subspaces to the pair space can only raise the minimum, so with both spectra sorted

E_HF(N−2) + ω_n ≥ E_n(N).    (13)

The bound holds for total energies. It says nothing about the sign of the error of Ω_n, a difference of two upper bounds. It is lost with Kohn-Sham orbital energies, because (12) contains the Fock matrix of Φ.

With a Hartree-Fock reference the whole of M has a similar form. With Q_pq = a_q a_p, the double commutator <Φ|[Q_pq, [H, Q†_rs]]|Φ> expands into QHQ† − QQ†H − HQ†Q + Q†HQ. For two particle pairs Q_ab Φ = 0 removes the last two terms and the first two are (12). For a particle pair and a hole pair, Q_ab Φ = 0 and Q†_ij Φ = 0 leave −<Φ|a†i a†j a_b a_a H|Φ>; only the four interaction terms with {p,q} = {a,b} and {r,s} = {i,j} survive, each equal to ¼<ab||ij>, so the block is −B. For two hole pairs the last two terms survive and give <Φ|Q†_kl (H − E_HF) Q_ij|Φ>, which the calculation leading to (12), repeated with creation and annihilation interchanged, turns into C. The double commutator is thus SMS, which has the same generalized eigenvalues as M with Y replaced by −Y.

The excitation character of the roots is clearest after spin adaptation. Let a, b, c, d now label the m virtual spatial orbitals, and let (pq|rs) be the spatial integral with p, q on the first electron. The states with zero spin projection are Σ_ab c_ab a†aα a†bβ Φ with Σ c_ab² = 1. In <aα bβ||cα dβ> the exchange part vanishes by spin orthogonality and the direct part is (ac|bd), so (11) becomes

(ε_a + ε_b) c_ab + Σ_cd (ac|bd) c_cd = ω c_ab.    (14)

Because (ac|bd) = (bd|ac), the transpose of a solution is a solution, and c can be taken symmetric or antisymmetric. The raising operator Σ_p a†pα a_pβ annihilates the closed shell Φ and turns the state into Σ c_ab a†aα a†bα Φ, which vanishes exactly when c is symmetric. Symmetric c are singlets and antisymmetric c triplets. A normalized symmetric basis matrix for a ≤ b has elements (δ_pa δ_qb + δ_pb δ_qa)/√(2(1+δ_ab)). Between two of them the interaction gives the four terms (ac|bd) + (ad|bc) + (bc|ad) + (bd|ac), equal in pairs, divided by 2√((1+δ_ab)(1+δ_cd)). The antisymmetric basis gives the cross terms a minus sign. Hence

singlet, a≤b, c≤d:  A = (ε_a+ε_b) δ_ac δ_bd + [(ac|bd) + (ad|bc)]/√((1+δ_ab)(1+δ_cd)),    (15)

triplet, a<b, c<d:  A = (ε_a+ε_b) δ_ac δ_bd + (ac|bd) − (ad|bc).

There are m(m+1)/2 singlets and m(m−1)/2 triplets.

Without the interaction the roots are ε_a + ε_b. The lowest puts both electrons in the lowest virtual orbital of the (N−2)-electron system, of energy ε_1, which plays the part of the highest occupied orbital of the N-electron system. The excitation energies are (ε_a − ε_1) + (ε_b − ε_1). If one of the two orbitals is the lowest, this is a single excitation; if neither is, it is a double excitation, with the sum of two orbital gaps. The non-interacting pair response already has poles at the doubles, and a frequency-independent kernel only shifts and mixes them. In particle-hole theory the non-interacting response has poles only at ε_a − ε_i, a static kernel leaves their number unchanged, and the additional poles have to be generated by the frequency dependence of the kernel.

The pair-addition equations have been derived, and with a Hartree-Fock reference their Tamm-Dancoff form is configuration interaction for two electrons outside a frozen core, with total energies that are upper bounds and double excitations present even without the interaction. It remains to define single and double character when the interaction is present, to show which states are missing and why the method is exact for N = 2, and to test it on H2 and LiH.
